# The trapezoidal current-voltage curve of a one-dimensional Esaki junction: verification in Python

```python
"""
Result under test: a one-dimensional Esaki junction with constant transmission
T0 at zero temperature carries I = (g q / h) T0 W(u), u = q V, with
    W = max(0, min(u, a_p) - max(0, u - a_n))     in forward bias,
a trapezoid with corners at min(a_n, a_p), max(a_n, a_p) and a_n + a_p.
a_n: n Fermi level above the conduction edge; a_p: p Fermi level below the
valence edge; g: degeneracy with spin. Energies in eV, lengths in nm.
Energy zero: Fermi level of the p lead.
The example is a gate-defined carbon-nanotube junction (rough parameters).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.special import expit

q = sc.e
hbar_eVs = sc.hbar / q
g = 4
gap = 0.50
half_gap = gap / 2
velocity = 1.0e6                       # m/s
hv = hbar_eVs * velocity * 1e9         # hbar * velocity in eV nm
ramp_length = 6.0
a_n, a_p = 0.20, 0.10
temperature = 300.0
kT = sc.k * temperature / q
amp_per_eV = g * q * q / sc.h          # current per eV of open window, T0 = 1
u_close = a_n + a_p
u_mid = u_close / 2


def window(u, an, ap):
    """Zero-temperature energy window; for reverse bias it equals u."""
    forward = np.maximum(0, np.minimum(u, ap) - np.maximum(0, u - an))
    return np.where(u < 0, u, forward)


def thermal_window(u, an, ap, t):
    """Closed form of the integral of f_n - f_p over the open overlap."""
    def soft(x):
        return np.logaddexp(0, x / t)
    return t * (soft(an) - soft(u - ap) - soft(an - u) + soft(-ap))


def thermal_quadrature(u, an, ap, t):
    """The same integral taken directly from the Fermi functions."""
    return quad(lambda e: expit((u - e) / t) - expit(-e / t),
                u - an, ap, epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def force(u):
    """Slope of the potential ramp in eV/nm for a fixed ramp length."""
    return (gap + a_n + a_p - u) / ramp_length


def tunnel_formula(slope):
    return np.exp(-np.pi * half_gap**2 / (hv * slope))


def two_band_transmission(energy, u, an, ap, length, slices):
    """Numerical scattering solution of the two-band equation on a ramp.
    Returns transmission and reflection from p valence to n conduction."""
    top, bottom = ap + half_gap, u - an - half_gap
    eps_left, eps_right = energy - top, energy - bottom
    q_left = np.sqrt(eps_left**2 - half_gap**2)
    q_right = np.sqrt(eps_right**2 - half_gap**2)
    upper = (eps_right + half_gap).astype(complex)
    lower = q_right.astype(complex)
    step = length / slices / hv
    for j in range(slices - 1, -1, -1):
        eps = energy - (top + (bottom - top) * (j + 0.5) / slices)
        phase = np.sqrt((eps**2 - half_gap**2).astype(complex)) * step
        c, s = np.cos(phase), step * np.sinc(phase / np.pi)
        upper, lower = (c * upper - 1j * (eps + half_gap) * s * lower,
                        c * lower - 1j * (eps - half_gap) * s * upper)
    amp = eps_left + half_gap
    incoming = (upper / amp - lower / q_left) / 2
    reflected = (upper / amp + lower / q_left) / 2
    flux_in = np.abs(incoming)**2 * np.abs(amp) * q_left
    trans = (eps_right + half_gap) * q_right / flux_in
    return trans, np.abs(reflected)**2 / np.abs(incoming)**2


# ---- Test: current from an explicit sum over discrete running states --------
T0 = float(tunnel_formula(force(u_mid)))
box = 1.0e6
dk = 2 * np.pi / box
k = (np.arange(int(1.2 / dk)) + 0.5) * dk
# parabolic conduction band in the n lead, hyperbolic valence band in the p lead
kin_n = (hv * k)**2 / (2 * half_gap)
vel_n = hv**2 * k / half_gap / hbar_eVs
root = np.sqrt(half_gap**2 + (hv * k)**2)
kin_p = root - half_gap
vel_p = hv**2 * k / root / hbar_eVs


def summed_current(u, an, ap):
    e_n, e_p = u - an + kin_n, ap - kin_p
    from_n = vel_n[(e_n < u) & (e_n < ap)].sum()
    from_p = vel_p[(e_p < 0) & (e_p > u - an)].sum()
    return g * q * T0 * (from_n - from_p) / box


du = 0.01
u_grid = np.arange(-10, 46) * du
found_corners = None
sum_error = 0.0
for an, ap in [(a_n, a_p), (0.06, 0.17), (0.12, 0.12)]:
    current = np.array([summed_current(u, an, ap) for u in u_grid])
    scaled = current / (amp_per_eV * T0)
    error = np.max(np.abs(scaled - window(u_grid, an, ap)))
    sum_error = max(sum_error, error)
    assert error < 5e-5                # a few level spacings of the finite box
    bend = np.diff(scaled, 2) / du
    corners = u_grid[1:-1][np.abs(bend) > 0.5]
    expected = np.unique([min(an, ap), max(an, ap), an + ap])
    assert len(corners) == len(expected)
    assert np.allclose(corners, expected, atol=1e-9)
    forward = u_grid > -1e-9
    area = trapezoid(scaled[forward], u_grid[forward])
    assert abs(area / (an * ap) - 1) < 2e-3
    if found_corners is None:
        found_corners, found_area = corners, area

# ---- Test: finite temperature with constant transmission --------------------
for u in (-0.05, 0.04, 0.10, 0.15, 0.22, 0.29):
    assert abs(thermal_window(u, a_n, a_p, kT)
               - thermal_quadrature(u, a_n, a_p, kT)) < 1e-9
end_factor = expit(a_n / kT) - expit(-a_p / kT)
d = 1e-4
slope_start = (thermal_quadrature(d, a_n, a_p, kT)
               - thermal_quadrature(-d, a_n, a_p, kT)) / (2 * d)
slope_end = (4 * thermal_quadrature(u_close - d, a_n, a_p, kT)
             - thermal_quadrature(u_close - 2 * d, a_n, a_p, kT)) / (2 * d)
assert abs(slope_start - end_factor) < 1e-5
assert abs(slope_end - end_factor) < 1e-5
fine = np.linspace(0, u_close, 3001)
u_peak_warm = fine[np.argmax(thermal_window(fine, a_n, a_p, kT))]
assert abs(u_peak_warm - u_mid) < 2e-4
cold = sc.k * 4.0 / q
loss = (a_p - thermal_window(a_p, a_n, a_p, cold)) / cold
assert abs(loss - np.log(2)) < 1e-6

# ---- Test: tunnelling exponent and the two-band scattering solution ---------
slope_mid = force(u_mid)
turn = half_gap / slope_mid
action = 2 * quad(lambda x: np.sqrt(max(half_gap**2 - (slope_mid * x)**2, 0)) / hv,
                  -turn, turn)[0]
assert abs(action + np.log(T0)) < 1e-6
deep = 2.0                              # deep bands: ramp ends far from the gap
long_ramp = (gap + 2 * deep) / slope_mid
T_long, R_long = two_band_transmission(np.array([0.0]), 0.0, deep, deep,
                                       long_ramp, 4000)
assert abs(T_long[0] / T0 - 1) < 0.01   # residual scattering at the ramp ends
assert abs(T_long[0] + R_long[0] - 1) < 1e-8

tiny = 1e-6
probe = np.array([u_mid - a_n + tiny, (u_mid - a_n + a_p) / 2, a_p - tiny])
T_probe, R_probe = two_band_transmission(probe, u_mid, a_n, a_p, ramp_length, 300)
assert np.max(np.abs(T_probe + R_probe - 1)) < 1e-8
assert T_probe[0] < 0.05 * T_probe[1] and T_probe[2] < 0.05 * T_probe[1]

# ---- Current with energy- and bias-dependent transmission -------------------
nodes, weights = np.polynomial.legendre.leggauss(48)


def full_current(u, t):
    lo, hi = u - a_n, a_p
    if t == 0:
        lo, hi = max(lo, 0.0), min(hi, u)
    if hi - lo < 1e-12:
        return 0.0
    e = (hi + lo) / 2 + (hi - lo) / 2 * nodes
    occ = 1.0 if t == 0 else expit((u - e) / t) - expit(-e / t)
    trans = two_band_transmission(e, u, a_n, a_p, ramp_length, 300)[0]
    return amp_per_eV * (hi - lo) / 2 * np.sum(weights * trans * occ)


scan = np.arange(1, 61) * 0.005
full_cold = np.array([full_current(u, 0) for u in scan])
full_warm = np.array([full_current(u, kT) for u in scan])

# ---- Other neglected effects ------------------------------------------------
e_up = np.linspace(a_p + gap, a_p + gap + 1.0, 20001)
e_dn = np.linspace(u_close - a_n - gap - 1.0, u_close - a_n - gap, 20001)
over = sum(trapezoid(expit((u_close - e) / kT) - expit(-e / kT), e)
           for e in (e_up, e_dn)) * amp_per_eV
phonon = 0.18                           # eV, rough optical phonon energy
series = 10e3                           # ohm, rough extra contact resistance
plateau = amp_per_eV * T0 * min(a_n, a_p)
second_offset = half_gap                # second subband gap taken as twice the first

print("INPUTS (rough nanotube values)")
print(f"degeneracy g = {g}; gap = {gap:.2f} eV; velocity = {velocity:.1e} m/s")
print(f"hbar*velocity = {hv:.4f} eV nm; ramp length = {ramp_length:.1f} nm")
print(f"a_n = {a_n:.2f} eV; a_p = {a_p:.2f} eV")
print(f"kT at {temperature:.0f} K = {kT*1e3:.2f} meV")
print("CONSTANT TRANSMISSION, ZERO TEMPERATURE")
print(f"field at mid-plateau = {slope_mid*10:.3f} MV/cm")
print(f"tunnelling exponent = {action:.3f}; T0 = {T0:.4f}")
print(f"g q^2/h = {amp_per_eV*1e6:.2f} uS; G = {amp_per_eV*T0*1e6:.3f} uS")
print("corners found from state sum =", np.round(found_corners, 4), "V")
print(f"plateau current = {plateau*1e6:.4f} uA")
print(f"area of W from state sum = {found_area:.5f} eV^2; a_n*a_p = {a_n*a_p:.5f} eV^2")
print(f"largest state-sum error in W = {sum_error*1e6:.1f} ueV")
print("CURRENTS in uA: constant T0 (0 K, 300 K), two-band T (0 K, 300 K)")
for u in (0.05, 0.10, 0.15, 0.20, 0.25, 0.30):
    i = int(round(u / 0.005)) - 1
    c0 = amp_per_eV * T0 * float(window(u, a_n, a_p)) * 1e6
    c1 = amp_per_eV * T0 * thermal_window(u, a_n, a_p, kT) * 1e6
    print(f"V = {u:.2f} V: {abs(c0):.4f} {abs(c1):.4f} "
          f"{full_cold[i]*1e6:.4f} {full_warm[i]*1e6:.4f}")
print("TEMPERATURE, constant T0")
print(f"end-slope factor at 300 K = {end_factor:.4f}")
print(f"peak at 300 K: V = {u_peak_warm:.3f} V, "
      f"I = {amp_per_eV*T0*thermal_window(u_mid, a_n, a_p, kT)*1e6:.4f} uA")
print(f"corner loss at 4 K in units of kT = {loss:.4f}; ln 2 = {np.log(2):.4f}")
print(f"kT ln 2 at 300 K = {kT*np.log(2)*1e3:.2f} meV")
print("TRANSMISSION NOT CONSTANT")
for u in (0.0, 0.10, 0.20, 0.30):
    print(f"V = {u:.2f} V: field = {force(u)*10:.3f} MV/cm, "
          f"formula T = {tunnel_formula(force(u)):.4f}")
print(f"long ramp: numerical T / formula T = {T_long[0]/T0:.4f}")
print(f"6 nm ramp, mid-plateau bias, mid-overlap: T = {T_probe[1]:.4f}")
print(f"same, 1 ueV inside n edge: {T_probe[0]:.1e}; p edge: {T_probe[2]:.1e}")
for name, curve in (("0 K", full_cold), ("300 K", full_warm)):
    i = np.argmax(curve)
    print(f"two-band peak, {name}: V = {scan[i]:.3f} V (5 mV grid), "
          f"I = {curve[i]*1e6:.4f} uA")
print("OTHER NEGLECTED EFFECTS")
print(f"over-barrier current for unit transmission at {u_close:.2f} V, 300 K = {over*1e12:.1f} pA")
print(f"series {series/1e3:.0f} kohm: drop at plateau = {plateau*series*1e3:.2f} mV")
print(f"phonon {phonon:.2f} eV: assisted current possible to {u_close+phonon:.2f} V")
print(f"second subbands: edge offset = {second_offset:.2f} eV, "
      f"overlap only below V = {u_close-2*second_offset:.2f} V")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough nanotube values)
degeneracy g = 4; gap = 0.50 eV; velocity = 1.0e+06 m/s
hbar*velocity = 0.6582 eV nm; ramp length = 6.0 nm
a_n = 0.20 eV; a_p = 0.10 eV
kT at 300 K = 25.85 meV
CONSTANT TRANSMISSION, ZERO TEMPERATURE
field at mid-plateau = 1.083 MV/cm
tunnelling exponent = 2.754; T0 = 0.0637
g q^2/h = 154.96 uS; G = 9.871 uS
corners found from state sum = [0.1 0.2 0.3] V
plateau current = 0.9871 uA
area of W from state sum = 0.02000 eV^2; a_n*a_p = 0.02000 eV^2
largest state-sum error in W = 3.8 ueV
CURRENTS in uA: constant T0 (0 K, 300 K), two-band T (0 K, 300 K)
V = 0.05 V: 0.4935 0.4637 1.0018 0.8936
V = 0.10 V: 0.9871 0.8103 1.5109 1.2932
V = 0.15 V: 0.9871 0.9236 1.3002 1.1841
V = 0.20 V: 0.9871 0.8103 0.9014 0.7503
V = 0.25 V: 0.4935 0.4637 0.2514 0.2367
V = 0.30 V: 0.0000 0.0000 0.0000 0.0000
TEMPERATURE, constant T0
end-slope factor at 300 K = 0.9791
peak at 300 K: V = 0.150 V, I = 0.9236 uA
corner loss at 4 K in units of kT = 0.6931; ln 2 = 0.6931
kT ln 2 at 300 K = 17.92 meV
TRANSMISSION NOT CONSTANT
V = 0.00 V: field = 1.333 MV/cm, formula T = 0.1067
V = 0.10 V: field = 1.167 MV/cm, formula T = 0.0775
V = 0.20 V: field = 1.000 MV/cm, formula T = 0.0506
V = 0.30 V: field = 0.833 MV/cm, formula T = 0.0279
long ramp: numerical T / formula T = 1.0004
6 nm ramp, mid-plateau bias, mid-overlap: T = 0.0992
same, 1 ueV inside n edge: 5.6e-04; p edge: 5.6e-04
two-band peak, 0 K: V = 0.100 V (5 mV grid), I = 1.5109 uA
two-band peak, 300 K: V = 0.110 V (5 mV grid), I = 1.3068 uA
OTHER NEGLECTED EFFECTS
over-barrier current for unit transmission at 0.30 V, 300 K = 37.3 pA
series 10 kohm: drop at plateau = 9.87 mV
phonon 0.18 eV: assisted current possible to 0.48 V
second subbands: edge offset = 0.25 eV, overlap only below V = -0.20 V
done: every assertion held
```
